# Regularized Abel inversion and noise amplification near the optical axis

## Result

An axisymmetric, optically thin plasma has emission coefficient \(\varepsilon(r)\). A detector records its integral along parallel chords at distance \(y\) from the axis,

\[
I(y)=2\int_y^\infty \frac{\varepsilon(r)\,r\,dr}{\sqrt{r^2-y^2}} .
\]

There are \(N\) chords on one side of the axis, at \(y_i=(i+\tfrac12)\Delta\), \(i=0,\dots,N-1\). Their errors are independent, with zero mean and standard deviation \(\sigma\). The estimate minimizes

\[
J=\Delta\sum_i\big(I_i-(A\varepsilon)_i\big)^2+\ell^3\int_0^R 2\pi r\Big(\frac{d\varepsilon}{dr}\Big)^2dr ,\tag{1}
\]

where \(A\) is the chord integral, \(R\) the outer radius and \(\ell\) a smoothing length. For \(\Delta\ll\ell\ll R\), its variance is

\[
\mathrm{Var}\,\hat\varepsilon(0)=\frac{\sigma^2\Delta}{6\pi\ell^3},\qquad
\mathrm{Var}\,\hat\varepsilon(r)\simeq\frac{\sigma^2\Delta}{9\sqrt3\,\pi\,r\,\ell^2}\quad(r\gg\ell).\tag{2}
\]

The second law also requires \(R-r\gg\ell\), because its derivation ignores the outer edge, where the data end and the estimate is held at zero. Away from that edge, the standard deviation rises as \(r^{-1/2}\) toward the axis and levels off at a radius of order \(\ell\). Neither expression contains the emission profile. The profile enters through the systematic error, which on the axis of a Gaussian profile grows with \(\ell\).

## Inversion in terms of spatial frequency

Extend \(I\) evenly to negative \(y\) and take its cosine transform. With \(x\) measured along the chord,

\[
\hat I(k)=\int_{-\infty}^{\infty}I(y)\cos ky\,dy
=\iint\varepsilon\big(\sqrt{x^2+y^2}\big)\cos ky\,dx\,dy .
\]

The right side is the two-dimensional Fourier transform of \(\varepsilon\), called \(\tilde\varepsilon(k)\). In polar coordinates the angular integral gives \(2\pi J_0(kr)\), where \(J_0\) is the Bessel function. The inverse two-dimensional transform is therefore

\[
\varepsilon(r)=\frac1{2\pi}\int_0^\infty k\,J_0(kr)\,\hat I(k)\,dk .\tag{3}
\]

The factor \(k\) is the source of the noise problem: fine structure in the data is multiplied by its spatial frequency. On the axis \(J_0=1\) at every \(k\), so all frequencies add at full weight. Away from it, \(J_0\) falls as \((kr)^{-1/2}\).

## The filter produced by the penalty

For closely spaced chords the sum in (1) becomes an integral over \(y>0\). Let \(f=I-A\varepsilon\). It is even in \(y\), so Parseval's theorem gives

\[
\int_0^\infty f^2dy=\frac12\,\frac1{2\pi}\int_{-\infty}^{\infty}\hat f^2dk=\frac1{2\pi}\int_0^\infty(\hat I-\tilde\varepsilon)^2dk .
\]

The penalty is the integral of \(|\nabla\varepsilon|^2\) over the plane. Parseval's theorem in two dimensions gives

\[
\int_0^\infty2\pi r\,\varepsilon'^2dr=\frac1{4\pi^2}\int_0^\infty k^2\tilde\varepsilon^2\,2\pi k\,dk=\frac1{2\pi}\int_0^\infty k^3\tilde\varepsilon^2dk .
\]

Hence

\[
J=\frac1{2\pi}\int_0^\infty\big[(\hat I-\tilde\varepsilon)^2+(k\ell)^3\tilde\varepsilon^2\big]dk .
\]

Each \(k\) can be minimized separately. Setting the derivative with respect to \(\tilde\varepsilon\) to zero gives \(-(\hat I-\tilde\varepsilon)+(k\ell)^3\tilde\varepsilon=0\), so

\[
\tilde\varepsilon=W\hat I,\qquad W(k)=\frac1{1+(k\ell)^3}.\tag{4}
\]

Structure with \(k\ell\ll1\) passes and structure with \(k\ell\gg1\) is suppressed.

## Noise on and off the axis

Let \(n_i\) be the chord errors. Their transform is \(\hat n(k)=2\Delta\sum_i n_i\cos ky_i\), the factor 2 coming from the even extension. Since the errors are independent,

\[
\langle\hat n(k)\hat n(k')\rangle=4\Delta^2\sigma^2\sum_i\cos ky_i\cos k'y_i
\to4\Delta\sigma^2\int_0^\infty\cos ky\cos k'y\,dy=2\pi\sigma^2\Delta\,\delta(k-k'),
\]

because the last integral is \((\pi/2)\delta(k-k')\) for positive \(k,k'\). Inserting \(W\hat n\) into (3) and squaring gives

\[
\mathrm{Var}\,\hat\varepsilon(r)=\frac{\sigma^2\Delta}{2\pi}\int_0^\infty k^2J_0^2(kr)\,W^2(k)\,dk .\tag{5}
\]

On the axis put \(q=k\ell\), then \(u=q^3\):

\[
\int_0^\infty k^2W^2dk=\frac1{\ell^3}\int_0^\infty\frac{q^2dq}{(1+q^3)^2}=\frac1{3\ell^3}\int_0^\infty\frac{du}{(1+u)^2}=\frac1{3\ell^3}.
\]

This is the first law in (2). For \(r\gg\ell\), most of the integral comes from \(kr\gg1\), where \(J_0^2\simeq(2/\pi kr)\cos^2(kr-\pi/4)\). The filter varies slowly over one oscillation, so the squared cosine may be replaced by \(\tfrac12\). The remaining integral is

\[
\int_0^\infty\frac{q\,dq}{(1+q^3)^2}=\frac13\int_0^\infty\frac{u^{-1/3}du}{(1+u)^2}
=\frac13\Gamma(\tfrac23)\Gamma(\tfrac43)=\frac19\Gamma(\tfrac13)\Gamma(\tfrac23)=\frac{2\pi}{9\sqrt3}.
\]

Multiplying by \(\sigma^2\Delta/(2\pi^2r\ell^2)\) gives the second law in (2). The ratio of the two is

\[
\frac{\mathrm{Var}\,\hat\varepsilon(0)}{\mathrm{Var}\,\hat\varepsilon(r)}\simeq\frac{3\sqrt3}{2}\,\frac r\ell .\tag{6}
\]

The two expressions cross at \(r=2\ell/(3\sqrt3)\approx0.38\,\ell\). The noisy core is somewhat wider: by (5), the variance falls to half its axis value near \(r=1.1\,\ell\).

The laws were tested against the covariance of the discrete solver with \(\ell=15\Delta\) and \(R=20\ell\). The ratio of computed to predicted standard deviation was 0.9997 on the axis and 0.9915 at \(r=6\ell\). Halving \(\Delta\) at fixed \(\ell\), \(R\) and \(\sigma\) multiplied the axis standard deviation by 0.708, as \(\sqrt\Delta\) requires. If narrower chords collect less light and \(\sigma^2\propto1/\Delta\), the product \(\sigma^2\Delta\) is unchanged and this gain disappears.

## Reference: inversion without regularization

Onion peeling takes \(\varepsilon\) constant in shells \(j\Delta<r<(j+1)\Delta\) and solves from the outside inward. For the chord through the middle of shell \(j\), at \(r=(j+\tfrac12)\Delta\), a shell edge at distance \(s\Delta\) outside the chord gives

\[
\sqrt{(r+s\Delta)^2-r^2}\simeq\sqrt{2rs\Delta}\qquad(s\Delta\ll2r).
\]

The edges of shell \(j+m\) have \(s=m\pm\tfrac12\), so the path length in it is

\[
A_{j,j+m}\simeq2\sqrt{2r\Delta}\;t_m,\qquad t_0=\sqrt{\tfrac12},\quad t_m=\sqrt{m+\tfrac12}-\sqrt{m-\tfrac12}.
\]

The coefficients depend on \(m\) alone, apart from a slowly varying prefactor. The local inverse is therefore a series with coefficients \(\tau_m\) defined by \(\sum_{p=0}^m t_p\tau_{m-p}=\delta_{m0}\). Adding independent errors gives

\[
\mathrm{Var}\,\varepsilon_j\simeq\frac{\sigma^2}{8r\Delta}\sum_m\tau_m^2,\qquad\sum_m\tau_m^2=3.086 .\tag{7}
\]

Apart from the outermost shell, where the series is cut short, the standard deviation again follows \(r^{-1/2}\), but the core now has the size of one shell. There \(r\sim\Delta\), and the error scales as \(\sigma/\Delta\). Halving the spacing at fixed \(R\) and \(\sigma\) doubled the computed error of the innermost shell. Finer sampling thus makes the unregularized axis value noisier at fixed chord noise. The total error grows with it only once the shells are thin enough for noise to outweigh the error of taking \(\varepsilon\) constant in each shell.

## Systematic error and the best smoothing length

The filter removes the fraction \(1-W\) of each component. On the axis the bias is

\[
b=-\frac1{2\pi}\int_0^\infty k\,\frac{(k\ell)^3}{1+(k\ell)^3}\,\tilde\varepsilon(k)\,dk .
\]

For a Gaussian profile \(\varepsilon=\varepsilon_0e^{-r^2/a^2}\), \(\tilde\varepsilon=\pi a^2\varepsilon_0e^{-k^2a^2/4}\). When \(\ell\ll a\) the denominator may be set to one. With \(\int_0^\infty k^4e^{-pk^2}dk=3\sqrt\pi/(8p^{5/2})\) and \(p=a^2/4\), the integral is \(12\sqrt\pi/a^5\), so

\[
b\simeq-\frac{\ell^3a^2\varepsilon_0}{2}\,\frac{12\sqrt\pi}{a^5}=-6\sqrt\pi\,\varepsilon_0\Big(\frac\ell a\Big)^3 .\tag{8}
\]

The Gaussian peak is lowered. Other smooth profiles also give \(b\propto\ell^3\) if \(\int k^4\tilde\varepsilon\,dk\) converges and is not zero; the sign is reversed for a hollow profile such as \(r^2e^{-r^2/a^2}\), and also for a flat-topped peak such as \(e^{-r^4/a^4}\).

Write \(u=\ell^3\), \(B=6\sqrt\pi\,\varepsilon_0/a^3\) and \(V=\sigma^2\Delta/(6\pi)\). The mean square axis error is \(E=B^2u^2+V/u\). Setting \(dE/du=2B^2u-V/u^2=0\) gives

\[
\ell_{\rm opt}^9=u^3=\frac V{2B^2},\qquad \sqrt{E_{\min}}=\sqrt3\,B\,\ell_{\rm opt}^3 .\tag{9}
\]

The second relation follows from \(V/u=2B^2u^2\): at the optimum the noise variance is twice the squared bias. Since \(u\propto V^{1/3}\), the least rms error scales as \((\sigma^2\Delta)^{1/3}\), or \(\sigma^{2/3}\) at fixed spacing. Reducing the noise tenfold reduces the axis error by a factor of about 4.6, provided \(\ell\) is re-optimized and its new value is still well above \(\Delta\).

## Discrete scheme

Use nodes \(r_0=0,\dots,r_M=R\), with \(\varepsilon\) linear between them and \(\varepsilon_M=0\). Let \(h\) be the node step. On an element, with \(r\) clipped from below at \(y\) and \(s=\sqrt{r^2-y^2}\), define

\[
d_0=2\,[s],\qquad d_1=\big[rs+y^2\ln(r+s)\big],
\]

where brackets denote the upper-end value minus the lower-end value. These are the integrals of \(2r/s\) and \(2r^2/s\). The falling hat function \((r_{j+1}-r)/h\) contributes \((r_{j+1}d_0-d_1)/h\) to column \(j\), and the rising one contributes \((d_1-r_jd_0)/h\) to column \(j+1\).

The slope is constant on an element, so its penalty is \(\pi(r_j+r_{j+1})(\varepsilon_{j+1}-\varepsilon_j)^2/h\). Summation defines a matrix \(P\) through \(\varepsilon^TP\varepsilon\). Setting the gradient of (1) to zero gives

\[
\hat\varepsilon=GI,\qquad G=(\Delta A^TA+\ell^3P)^{-1}\Delta A^T,\qquad \mathrm{Cov}\,\hat\varepsilon=\sigma^2GG^T .\tag{10}
\]

```
input: chords y, data I, sigma, R, node step h, list of ell
build A and P
for each ell:
    G = solve(Delta*A'A + ell^3*P, Delta*A')
    H = A*G
    score = |I - H*I|^2 + 2*sigma^2*trace(H)
choose ell with least score, or ell set by the axis error
G = solve(Delta*A'A + ell^3*P, Delta*A') for the chosen ell
eps = G*I
std = sigma*sqrt(row sums of G^2)
return eps, std, ell
```

The score estimates the error of the fitted chord data. Let \(I=I_0+n\), with \(I_0\) free of noise. Then

\[
\langle\|(1-H)I\|^2\rangle=\|(1-H)I_0\|^2+\sigma^2\big(N-2\,\mathrm{tr}H+\mathrm{tr}H^TH\big).
\]

Adding \(2\sigma^2\mathrm{tr}H\) leaves \(\langle\|HI-I_0\|^2\rangle+N\sigma^2\). The constant does not affect the choice. This argument holds at fixed \(\ell\) and requires a known \(\sigma\).

## Cost and stability

Dense assembly of the normal matrix takes of order \(NM^2\) operations, its factorization \(M^3\), and the solution for all chords \(NM^2\). Once \(G\) is stored, each new profile costs \(NM\) multiplications.

For many values of \(\ell\), factor \(P=C^TC\), set \(z=C\varepsilon\), and decompose \(\sqrt\Delta\,AC^{-1}=USV^T\) once. The problem separates into components with singular values \(s_i\), and \(H=U\,\mathrm{diag}[s_i^2/(s_i^2+\ell^3)]\,U^T\).

The matrix \(P\) is positive definite: zero penalty requires equal node values, and the last one is zero. The system thus has a unique solution for \(\ell>0\), even when \(M>N\). Normal equations square the condition number; at very small \(\ell\), least squares on the stacked matrix of \(\sqrt\Delta A\) and \(\ell^{3/2}C\) is safer. For a chord at \(y=0\), the term \(y^2\ln(r+s)\) must be set to zero at \(r=0\).

No chord sees the region \(r<\Delta/2\). The penalty makes the estimate constant there when the first chord lies on a node, so extra nodes add no resolution on the axis.

## Worked example: an aluminium sputtering plasma

The model represents side-on emission of the Al I line near 396 nm, downstream of a small magnetron target in argon. It has \(a=1.5\) cm, \(R=5\) cm, 50 chords with \(\Delta=0.1\) cm, and a node step of 0.025 cm. The axis emission is \(\varepsilon_0=1\) µW cm⁻³ sr⁻¹, the unit of all emission values below. The central chord signal is \(\sqrt\pi a\varepsilon_0=2.659\) µW cm⁻² sr⁻¹, and \(\sigma\) is 1% of it, 0.02659.

In units built from µW, cm and sr, \(V=3.75\times10^{-6}\) and \(B=3.151\). Equation (9) gives

\[
\ell_{\rm opt}^3=\Big(\frac{3.75\times10^{-6}}{2\times3.151^2}\Big)^{1/3}=5.74\times10^{-3}\ \mathrm{cm^3},\qquad\ell_{\rm opt}=0.179\ \mathrm{cm},
\]

and a least rms error of \(\sqrt3\times3.151\times5.74\times10^{-3}=0.031\), or 3.1% of the axis emission. Minimizing the error of the discrete scheme gives 0.180 cm and 0.0305. There the bias is \(-0.018\) and the standard deviation 0.0247, against 0.0254 from (2). The chord spacing is not small compared with \(\ell\), so a difference of this size is no surprise.

The axis amplification \(\mathrm{std}/\sigma\) is 0.93 cm⁻¹, compared with 7.44 cm⁻¹ for the innermost onion shell. The regularized noise is eight times smaller, at the price of the stated bias. This factor refers to onion shells as thin as the chord spacing: with only 10 chords, 0.5 cm apart and of the same \(\sigma\), the innermost shell would have a standard deviation of 0.040, since thick shells also smooth. Chords with \(y<2\ell\) supply 90% of the axis variance. The standard deviation on the axis is 3.73 times that at \(r=1\) cm; equation (6) gives 3.80.

One noisy data set gave:

| r (cm) | true | regularized ± std | onion ± std |
|---|---|---|---|
| 0.05 | 0.999 | 0.965 ± 0.025 | 1.106 ± 0.198 |
| 0.15 | 0.990 | 0.956 ± 0.020 | 0.799 ± 0.127 |
| 0.55 | 0.874 | 0.859 ± 0.009 | 0.821 ± 0.069 |
| 1.05 | 0.613 | 0.617 ± 0.0065 | 0.581 ± 0.0505 |
| 2.05 | 0.154 | 0.155 ± 0.005 | 0.165 ± 0.036 |

The quoted standard deviations contain noise alone. The regularized values nearest the axis are both low by 0.034, to which the bias contributes about half. An error bar without the bias would be too optimistic here.

Over 2000 noisy data sets, with trial values of \(\ell\) spaced about 8% apart, the score chose a median \(\ell\) of 0.156 cm, with 80% of choices between 0.133 and 0.168 cm. A much finer list of trial values moves these to about 0.153, 0.131 and 0.163 cm and leaves the errors quoted next unchanged. These lie below the axis optimum. The resulting axis rms error is 0.038, a quarter above the minimum. A fixed \(\ell\) equal to their median would give about 0.033. The rest of the excess comes from the scatter of the choices and from their correlation with the noise in the same data. The score weighs all chords, whereas the axis value depends mainly on a few. If the axis value is the quantity wanted, a pilot estimate of \(a\) and \(\varepsilon_0\) inserted in (9) addresses it directly, for a profile close to Gaussian.

## The real source and failure modes

The plasma dimensions, a gas temperature of 500 K and an aluminium density of \(10^{10}\) cm⁻³ are rough values for such a source. Close to a magnetron target the emission forms a ring, so the Gaussian suits only a position farther downstream. The 396 nm line ends on a low-lying level, and aluminium atoms can reabsorb it. With 59% of the atoms in that level and a line-centre cross section of \(1.26\times10^{-12}\) cm², the optical depth over 10 cm is

\[
1.26\times10^{-12}\times10^{10}\times0.59\times10=0.074 .
\]

Light from the axis crosses half of this depth. Averaging absorption over a Doppler emission line of the same width brings a factor \(1/\sqrt2\), so the expected loss is \(0.037/\sqrt2=2.6\%\). Passing the attenuated chord signals through the inversion shifts the axis value by \(-0.026\), as large as the random error. This assumes that collisions have brought the aluminium atoms to the gas temperature, and that they are uniform out to \(R\) with none beyond. It also treats the line as a single Doppler component; the hyperfine splitting of aluminium lowers the loss by about a tenth. The depth is proportional to density: at ten times the density it would be 0.74, and the optically thin model would fail.

**Misplaced axis.** If the chords lie 0.02 cm farther out than assumed, the axis value changes by \(+0.019\); if farther in, by \(-0.020\). Averaging the profiles from the two sides nearly cancels this error, because a displaced axis affects them in opposite senses.

**Finite chord width.** Averaging over a width of 0.1 cm changes the axis value by \(-0.0007\), which is negligible here.

**Unequal or correlated noise.** For a data covariance \(C_I\), replace \(\sigma^2GG^T\) by \(GC_IG^T\). If the variance follows the signal, with the same central value, the axis standard deviation is 0.0244 instead of 0.0247. The central chords dominate, and their signals are nearly equal.

**Constant background.** An offset \(c\) on all chords inverts, without smoothing, to \(c/(\pi\sqrt{R^2-r^2})\). Substituting \(v=r^2\) in the chord integral confirms this, since \(\int_{y^2}^{R^2}dv/\sqrt{(v-y^2)(R^2-v)}=\pi\). This false emission is smallest on the axis and rises steeply at the edge. The regularized estimate also rises outward, but turns down just inside \(R\), where it is held at zero.

**Positivity.** Forcing \(\varepsilon\ge0\) makes the estimate nonlinear whenever the constraint acts, and can also change it at radii where it stays positive. Equation (10) then no longer gives its covariance, and repeated inversions of simulated noisy data are needed.

The numerical output below lists the computed values.

## Calculated quantities

```
Gaussian radius a = 1.50 cm, outer radius R = 5.00 cm
chords = 50, spacing = 0.100 cm, node step = 0.025 cm
true axis emission = 1.000 uW cm^-3 sr^-1
central chord signal = 2.6587 uW cm^-2 sr^-1
chord noise sigma = 0.02659 uW cm^-2 sr^-1
integral for axis noise = 0.333333
integral for far noise = 0.403067
fine grid axis std, matrix/law = 0.9997
fine grid std at r = 6 ell, matrix/law = 0.9915
halved spacing, fixed ell: axis std times 0.7081
halved spacing, onion peeling: axis std times 2.0000
onion series sum tau^2 = 3.0857
onion std at shell 100, matrix/law = 0.9991
axis bias coefficient (numerical) = 10.6317
V = 3.7500e-06 (uW cm^-3 sr^-1)^2 cm^3, B = 3.1510 uW cm^-6 sr^-1
optimum ell: leading law = 0.1790 cm
optimum ell: full filter = 0.1826 cm, matrix = 0.1797 cm
least axis rms error: leading law = 0.0313 uW cm^-3 sr^-1
least axis rms error: full filter = 0.0307 uW cm^-3 sr^-1
least axis rms error: matrix = 0.0305 uW cm^-3 sr^-1
exponent of rms error in sigma = 0.6665
axis std at matrix optimum: matrix = 0.0247 uW cm^-3 sr^-1
axis std at matrix optimum: law = 0.0254 uW cm^-3 sr^-1
axis amplification: regularized = 0.928 cm^-1
axis amplification: onion = 7.439 cm^-1
axis bias: matrix = -0.0179, filter = -0.0173 uW cm^-3 sr^-1
std ratio axis/(r=1 cm): matrix 3.729, law 3.802
axis variance from chords with y < 2 ell = 90.0 %
axis std over 2000 noisy trials = 0.0247 uW cm^-3 sr^-1
One noisy trial, values in uW cm^-3 sr^-1:
 r=0.05 cm true 0.9989 reg 0.9648 std 0.0247 onion 1.1059 std 0.1978
 r=0.15 cm true 0.9900 reg 0.9557 std 0.0200 onion 0.7987 std 0.1270
 r=0.55 cm true 0.8742 reg 0.8586 std 0.0089 onion 0.8207 std 0.0692
 r=1.05 cm true 0.6126 reg 0.6172 std 0.0065 onion 0.5813 std 0.0505
 r=2.05 cm true 0.1545 reg 0.1546 std 0.0047 onion 0.1652 std 0.0363
data-chosen ell, 10/50/90 % = 0.133/0.156/0.168 cm
axis rms error with data-chosen ell = 0.0382 uW cm^-3 sr^-1
prediction risk/sigma^2: exact 11.158, from criterion 10.978
rough inputs: wavelength 396 nm, A 1.0e+08 s^-1
rough inputs: gas 500 K, Al density 1.0e+10 cm^-3
lower level: 0.014 eV, fraction 0.591
line-centre cross section = 1.256e-12 cm^2
line-centre optical depth over 2R = 0.0742
axis shift, self-absorption = -0.0259 uW cm^-3 sr^-1
axis shift, chords 0.02 cm further out = 0.0191 uW cm^-3 sr^-1
axis shift, chords 0.02 cm further in = -0.0198 uW cm^-3 sr^-1
axis shift, chord width 0.10 cm = -0.00071 uW cm^-3 sr^-1
axis std if noise variance follows signal = 0.0244 uW cm^-3 sr^-1
```
